**Ripple bias of a least-squares stopping slope**

For a deposited energy $E=E_0+Sx+A\sin kx$, a dense straight-line fit over a whole number of periods, of total length $L$ and starting at $x=s$, returns $S-12A\cos(ks)/(kL^2)$. Here $S$ is the mean stopping power, $A$ the ripple amplitude and $k$ the ripple wave number. The program solves the least-squares problem numerically and asserts this result for several lengths and starting phases. It also asserts the parabolic force weighting, the extension to a general periodic ripple, and the formulas for arbitrary window length and finite sampling. Further assertions cover the joint fit with one harmonic, the average of two fits half a period apart, and the endpoint difference. For $S=20$ eV/nm, $A=1$ eV and four periods of 0.20 nm, the output shows a bias of $-0.597$ eV/nm, or about 3% of $S$, when the window starts at a rising zero. The remaining lines size the effects of a second harmonic, a transient, slowing, window and period errors, noise and thermal displacement.

## Program and output

```python
"""Bias of a straight-line fit to stopping data with a periodic ripple.

Result under test: for E(x) = E0 + S*x + A*sin(k*x), a dense least-squares
line over L = n*period, starting at x = s, has slope
    S - 12*A*cos(k*s)/(k*L**2).
E: deposited energy (eV); x: path (nm); S: mean stopping power (eV/nm);
A: ripple amplitude (eV); k = 2*pi/period (1/nm); n: whole number.
Fits are done by solving the least-squares problem itself.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

S, A, period, n_periods = 20.0, 1.0, 0.2, 4
k = 2 * np.pi / period
L = n_periods * period
nodes, weights = np.polynomial.legendre.leggauss(300)


def fit_slope(energy, start, length):
    """Slope of the continuous least-squares line, by weighted lstsq."""
    u = length * (nodes + 1) / 2
    root_w = np.sqrt(weights)
    design = np.column_stack([np.ones_like(u), u]) * root_w[:, None]
    return np.linalg.lstsq(design, energy(start + u) * root_w, rcond=None)[0][1]


def end_slope(energy, start, length):
    return (energy(start + length) - energy(start)) / length


def ripple(x):
    return A * np.sin(k * x)


def total(x):
    return 3.0 + S * x + ripple(x)


def whole_period_bias(start, length):
    return -12 * A * np.cos(k * start) / (k * length**2)


# Main result, for several lengths and starting phases
for n in (1, 2, 3, 4, 8):
    for phase in (0.0, 0.7, np.pi / 2, 2.5, np.pi):
        s = phase / k
        measured = fit_slope(total, s, n * period) - S
        assert abs(measured - whole_period_bias(s, n * period)) < 1e-8
        assert abs(end_slope(total, s, n * period) - S) < 1e-9

# The line fit is a parabolically weighted mean of the force
transient_energy, transient_length = 0.5, 0.1


def transient(x):
    return transient_energy * (1 - np.exp(-x / transient_length))


def with_transient(x):
    return total(x) + transient(x)


for length in (0.37, L):
    u = length * (nodes + 1) / 2
    step = 1e-5
    force = (with_transient(0.05 + u + step)
             - with_transient(0.05 + u - step)) / (2 * step)
    parabola = 6 * u * (length - u) / length**3
    weighted_force = np.sum(weights * parabola * force) * length / 2
    assert abs(weighted_force - fit_slope(with_transient, 0.05, length)) < 1e-5

# Arbitrary periodic ripple: antiderivative from a Fourier series
grid = np.arange(64) * period / 64
raw_mean = np.mean(np.exp(np.sin(k * grid + 0.4)))


def sharp_ripple(x):
    return np.exp(np.sin(k * x + 0.4)) - raw_mean


def antiderivative(s):
    coeff = np.fft.fft(sharp_ripple(s + grid)) / 64
    order = np.fft.fftfreq(64) * 64
    return np.sum(coeff[1:] / (1j * k * order[1:])).real


for s in (0.0, 0.03, 0.11):
    measured = fit_slope(sharp_ripple, s, L)
    assert abs(measured - 12 * antiderivative(s) / L**2) < 1e-8
values = [antiderivative(s) for s in grid]
quiet_start = brentq(antiderivative, grid[np.argmin(values)],
                     grid[np.argmax(values)], xtol=1e-14)
assert abs(fit_slope(sharp_ripple, quiet_start, L)) < 1e-8

# Arbitrary window length, and the length with no bias at any phase
for length in (0.13, 0.31, 0.77, 0.9):
    for s in (0.0, 0.04, 0.13):
        q = k * length / 2
        predicted = (12 * A * np.cos(k * (s + length / 2)) / (k * length**2)
                     * (np.sin(q) / q - np.cos(q)))
        assert abs(fit_slope(ripple, s, length) - predicted) < 1e-8
q_zero = brentq(lambda q: np.sin(q) - q * np.cos(q),
                n_periods * np.pi, (n_periods + 0.5) * np.pi, xtol=1e-13)
quiet_length = q_zero * period / np.pi


def worst_phase_bias(length):
    return np.hypot(fit_slope(ripple, 0, length),
                    fit_slope(ripple, period / 4, length))


assert worst_phase_bias(quiet_length) < 1e-8

# Finite sampling, right endpoint omitted
h = 0.01
N = round(L / h)
x = np.arange(N) * h
for s in (0.0, 0.023, 0.05, 0.12):
    predicted = (-6 * A * (np.cos(k * s) / np.tan(k * h / 2) + np.sin(k * s))
                 / (h * (N**2 - 1)))
    assert abs(np.polyfit(x, ripple(s + x), 1)[0] - predicted) < 1e-9
sampled_bias = np.polyfit(x, total(x), 1)[0] - S
x_closed = np.arange(N + 1) * h
closed_bias = np.polyfit(x_closed, total(x_closed), 1)[0] - S


# Joint fit of line and one harmonic
def joint_design(points, wave_number):
    return np.column_stack([np.ones_like(points), points,
                            np.sin(wave_number * points),
                            np.cos(wave_number * points)])


def joint_slope(energy, wave_number=k):
    return np.linalg.lstsq(joint_design(x, wave_number), energy(x),
                           rcond=None)[0][1]


def slope_variance(design):
    return np.linalg.inv(design.T @ design)[1, 1]


assert abs(joint_slope(total) - S) < 1e-9
variance_growth = {}
for n in (1, n_periods):
    dense = np.arange(8000) * n * period / 8000
    design = joint_design(dense, k)
    variance_growth[n] = slope_variance(design) / slope_variance(design[:, :2])
    assert abs(variance_growth[n] * (1 - 6 / (np.pi * n)**2) - 1) < 2e-3

# Second harmonic and the average of two fits half a period apart
second_amplitude = 0.2


def second(x):
    return second_amplitude * np.sin(2 * k * x)


def two_harmonics(x):
    return total(x) + second(x)


second_bias = fit_slope(second, 0, L)
pair_single = (fit_slope(total, 0, L) + fit_slope(total, period / 2, L)) / 2 - S
pair_double = (fit_slope(two_harmonics, 0, L)
               + fit_slope(two_harmonics, period / 2, L)) / 2 - S
assert abs(pair_single) < 1e-8
assert abs(pair_double + 12 * second_amplitude / (2 * k * L**2)) < 1e-8
assert abs(end_slope(two_harmonics, 0.03, L) - S) < 1e-9

# Number of periods for a bias below one percent
needed = next(n for n in range(1, 30)
              if abs(fit_slope(total, 0, n * period) - S) < 0.01 * S)
assert needed == int(np.ceil(np.sqrt(12 * A / (k * period**2 * 0.01 * S))))

# Slowing of a free proton, for stopping proportional to velocity
speed_au = 0.2
speed = speed_au * const.physical_constants['atomic unit of velocity'][0]
proton_energy = 0.5 * const.m_p * speed**2 / const.e


def free_loss(x):
    return proton_energy - (np.sqrt(proton_energy)
                            - S * x / (2 * np.sqrt(proton_energy)))**2


probe = 1e-4
rate = (free_loss(0.4 + probe) - free_loss(0.4 - probe)) / (2 * probe)
assert abs(rate - S * np.sqrt(1 - free_loss(0.4) / proton_energy)) < 1e-6
slowing_bias = fit_slope(free_loss, 0, L) - S

# Thermal displacement: random shift at each period, linear in between
thermal_shift, trials = 0.01, 4000
rng = np.random.default_rng(7)
shifts = rng.normal(0, thermal_shift, (trials, n_periods + 1))
knots = np.arange(n_periods + 1) * period
moved = np.array([np.interp(x_closed, knots, row) for row in shifts])
thermal_energy = ripple(x_closed + moved)
thermal_fit = np.std(np.polyfit(x_closed, thermal_energy.T, 1)[0])
thermal_end = np.std((thermal_energy[:, -1] - thermal_energy[:, 0]) / L)
expected_end = A * np.sqrt(1 - np.exp(-2 * (k * thermal_shift)**2)) / L
assert abs(thermal_end / expected_end - 1) < 0.05

noise, length_error = 0.01, 0.01
noise_fit = noise * np.sqrt(slope_variance(joint_design(x, k)[:, :2]))
noise_joint = noise * np.sqrt(slope_variance(joint_design(x, k)))
noise_end = noise * np.sqrt(2) / L
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
hartree_ev = const.physical_constants['Hartree energy in eV'][0]
to_au = bohr_nm / hartree_ev
main_bias = fit_slope(total, 0, L) - S


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Mean stopping S", S, "eV/nm", 1)
show("Mean stopping S, converted", S * to_au, "hartree/bohr", 5)
show("Ripple amplitude A", A, "eV", 1)
show("Period", period, "nm", 2)
show("Wave number k", k, "1/nm", 3)
show("Window L (4 periods)", L, "nm", 2)
show("Proton speed", speed_au, "atomic units", 2)
show("Proton energy", proton_energy, "eV", 1)
for n in (1, 2, 4, 8):
    b = fit_slope(total, 0, n * period) - S
    print(f"Fit bias, {n} periods, rising zero: {b:.4f} eV/nm = {100*b/S:.2f} % of S")
show("Fitted slope, 4 periods", S + main_bias, "eV/nm")
show("Bias, 4 periods, converted", main_bias * to_au, "hartree/bohr", 6)
show("Bias, start at crest", fit_slope(total, period / 4, L) - S + 0.0, "eV/nm")
show("Bias, start at falling zero", fit_slope(total, period / 2, L) - S, "eV/nm")
show("Endpoint bias, 4 periods", abs(end_slope(total, 0, L) - S), "eV/nm")
print(f"Periods needed for fit bias below 1 %: {needed}")
show("Window with no bias at any phase", quiet_length / period, "periods")
show("Worst-phase fit bias, 4 periods", worst_phase_bias(L), "eV/nm")
show("Worst-phase fit bias, 4.5 periods", worst_phase_bias(4.5 * period), "eV/nm")
show("Sample spacing", h, "nm", 3)
show("Bias, 80 samples, endpoint omitted", sampled_bias, "eV/nm")
show("Bias, 81 samples, endpoint included", closed_bias, "eV/nm")
show("Joint-fit bias, one harmonic", abs(joint_slope(total) - S), "eV/nm")
show("Joint-fit variance growth, 1 period", variance_growth[1], "(ratio)", 3)
show("Joint-fit variance growth, 4 periods", variance_growth[4], "(ratio)", 3)
show("Second-harmonic amplitude", second_amplitude, "eV", 2)
show("Line-fit bias from second harmonic", second_bias, "eV/nm")
show("Joint-fit bias with second harmonic", joint_slope(two_harmonics) - S, "eV/nm")
show("Half-period pair bias, one harmonic", abs(pair_single), "eV/nm")
show("Half-period pair bias, two harmonics", pair_double, "eV/nm")
show("Joint-fit bias, period 2 % too long", joint_slope(total, k / 1.02) - S, "eV/nm")
show("Window-length error", length_error, "nm", 3)
show("Line-fit bias with length error", fit_slope(total, 0, L + length_error) - S, "eV/nm")
show("Endpoint bias with length error", end_slope(total, 0, L + length_error) - S, "eV/nm")
show("Transient energy", transient_energy, "eV", 2)
show("Transient decay length", transient_length, "nm", 2)
show("Line-fit bias from transient", fit_slope(transient, 0, L), "eV/nm")
show("Endpoint bias from transient", end_slope(transient, 0, L), "eV/nm")
show("Line-fit transient bias, 1 period cut", fit_slope(transient, period, L), "eV/nm")
show("Endpoint transient bias, 1 period cut", end_slope(transient, period, L), "eV/nm")
show("Line-fit change if proton slows freely", slowing_bias, "eV/nm")
show("Ripple from 30 % force modulation", 0.3 * S / k, "eV", 3)
show("Energy noise per sample, rms", noise, "eV", 3)
show("Slope noise, line fit", noise_fit, "eV/nm")
show("Slope noise, joint fit", noise_joint, "eV/nm")
show("Slope noise, endpoint difference", noise_end, "eV/nm")
show("Thermal lattice shift, rms", thermal_shift, "nm", 3)
show("Thermal scatter, line fit", thermal_fit, "eV/nm", 3)
show("Thermal scatter, endpoint difference", thermal_end, "eV/nm", 3)
print("OK")
```

Output:

```
Mean stopping S: 20.0 eV/nm
Mean stopping S, converted: 0.03889 hartree/bohr
Ripple amplitude A: 1.0 eV
Period: 0.20 nm
Wave number k: 31.416 1/nm
Window L (4 periods): 0.80 nm
Proton speed: 0.20 atomic units
Proton energy: 999.3 eV
Fit bias, 1 periods, rising zero: -9.5493 eV/nm = -47.75 % of S
Fit bias, 2 periods, rising zero: -2.3873 eV/nm = -11.94 % of S
Fit bias, 4 periods, rising zero: -0.5968 eV/nm = -2.98 % of S
Fit bias, 8 periods, rising zero: -0.1492 eV/nm = -0.75 % of S
Fitted slope, 4 periods: 19.4032 eV/nm
Bias, 4 periods, converted: -0.001161 hartree/bohr
Bias, start at crest: 0.0000 eV/nm
Bias, start at falling zero: 0.5968 eV/nm
Endpoint bias, 4 periods: 0.0000 eV/nm
Periods needed for fit bias below 1 %: 7
Window with no bias at any phase: 4.4774 periods
Worst-phase fit bias, 4 periods: 0.5968 eV/nm
Worst-phase fit bias, 4.5 periods: 0.0334 eV/nm
Sample spacing: 0.010 nm
Bias, 80 samples, endpoint omitted: -0.5920 eV/nm
Bias, 81 samples, endpoint included: -0.5703 eV/nm
Joint-fit bias, one harmonic: 0.0000 eV/nm
Joint-fit variance growth, 1 period: 2.551 (ratio)
Joint-fit variance growth, 4 periods: 1.039 (ratio)
Second-harmonic amplitude: 0.20 eV
Line-fit bias from second harmonic: -0.0597 eV/nm
Joint-fit bias with second harmonic: -0.0600 eV/nm
Half-period pair bias, one harmonic: 0.0000 eV/nm
Half-period pair bias, two harmonics: -0.0597 eV/nm
Joint-fit bias, period 2 % too long: -0.0064 eV/nm
Window-length error: 0.010 nm
Line-fit bias with length error: -0.5609 eV/nm
Endpoint bias with length error: 0.3815 eV/nm
Transient energy: 0.50 eV
Transient decay length: 0.10 nm
Line-fit bias from transient: 0.3518 eV/nm
Endpoint bias from transient: 0.6248 eV/nm
Line-fit transient bias, 1 period cut: 0.0476 eV/nm
Endpoint transient bias, 1 period cut: 0.0846 eV/nm
Line-fit change if proton slows freely: -0.0801 eV/nm
Ripple from 30 % force modulation: 0.191 eV
Energy noise per sample, rms: 0.010 eV
Slope noise, line fit: 0.0048 eV/nm
Slope noise, joint fit: 0.0049 eV/nm
Slope noise, endpoint difference: 0.0177 eV/nm
Thermal lattice shift, rms: 0.010 nm
Thermal scatter, line fit: 0.046 eV/nm
Thermal scatter, endpoint difference: 0.523 eV/nm
OK
```
